# Koopmans-Compliant Exact-Exchange Mixing for a Defect Level in an Oxide: verification in Python

```python
# Result under test: if the gap D(a) = e_filled - e_emptied of a defect orbital
# is linear in the exact-exchange fraction a, with D(0)=D0 and D(a1)=D1, then
# D vanishes (Koopmans condition) at a_K = a1*D0/(D0-D1).
# e_filled, e_emptied: eigenvalues of the same orbital with occupation f=1, f=0,
# at one frozen geometry. Energies in eV, lengths in nm.
# A self-consistent model chain tests the relations; it represents no material.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc


def koopmans_mixing(gap_zero, gap_one, mix_one):
    return mix_one * gap_zero / (gap_zero - gap_one)


# ---------- self-consistent chain: 6 anions, 6 cations, defect in the centre
position = np.arange(-6, 7)
centre = 6
site_energy = np.where(position % 2 == 0, -4.0, 4.0)
site_energy[centre] = 0.0
hopping = 0.7
core = (np.diag(site_energy) - hopping * np.eye(13, k=1)
        - hopping * np.eye(13, k=-1))
onsite_U = 4.0
distance = np.abs(position[:, None] - position[None, :])
coulomb = onsite_U / np.sqrt(1.0 + distance**2)
reference_density = np.where(position % 2 == 0, 1.0, 0.0)
local_strength = 0.5      # local exchange energy: -0.5*strength*U*sum(n^2)
chain_screening = 1.3     # polarizable surroundings of the defect site, eV


def solve_chain(mix, filling, screening=chain_screening):
    """Return total energy and defect eigenvalue at fractional filling."""
    hartree = coulomb.copy()
    hartree[centre, centre] -= screening
    occupation = np.zeros(13)
    occupation[:6] = 1.0
    occupation[6] = filling
    rho = np.diag(reference_density)
    rho[centre, centre] = filling
    for _ in range(3000):
        n = np.diag(rho)
        fock = (core + np.diag(hartree @ (n - reference_density))
                - np.diag((1 - mix) * local_strength * onsite_U * n)
                - mix * coulomb * rho)
        levels, orbitals = np.linalg.eigh(fock)
        new_rho = (orbitals * occupation) @ orbitals.T
        change = np.max(np.abs(new_rho - rho))
        if change < 1e-11:
            break
        rho = 0.5 * rho + 0.5 * new_rho
    assert change < 1e-11, "chain did not converge"
    n = np.diag(rho)
    dn = n - reference_density
    energy = (np.sum(core * rho) + 0.5 * dn @ hartree @ dn
              - 0.5 * (1 - mix) * local_strength * onsite_U * np.sum(n**2)
              - 0.5 * mix * np.sum(coulomb * rho**2))
    return energy, levels[6]


def chain_gap(mix, screening=chain_screening):
    return (solve_chain(mix, 1.0, screening)[1]
            - solve_chain(mix, 0.0, screening)[1])


# Janak relation: eigenvalue against the slope of the total energy
step = 1e-3
janak_errors = []
for mix in (0.0, 0.25, 0.6):
    slope = (solve_chain(mix, 0.5 + step)[0]
             - solve_chain(mix, 0.5 - step)[0]) / (2 * step)
    janak_errors.append(abs(slope - solve_chain(mix, 0.5)[1]))
assert max(janak_errors) < 1e-5

# two-point formula against the root of the fully self-consistent gap
chain_gap_0, chain_gap_25 = chain_gap(0.0), chain_gap(0.25)
chain_linear = koopmans_mixing(chain_gap_0, chain_gap_25, 0.25)
chain_root = brentq(chain_gap, 0.0, 1.0, xtol=1e-9)
assert abs(chain_linear - chain_root) < 0.03


def compare_levels(mix):
    energy_1, filled = solve_chain(mix, 1.0)
    energy_0, emptied = solve_chain(mix, 0.0)
    return energy_1 - energy_0, filled, emptied


total_0, filled_0, emptied_0 = compare_levels(0.0)
total_K, filled_K, emptied_K = compare_levels(chain_root)
midpoint_error = 0.5 * (filled_0 + emptied_0) - total_0
error_before = filled_0 - total_0
error_after = filled_K - total_K
assert emptied_0 < total_0 < filled_0
assert abs(midpoint_error) < 0.1
assert abs(error_after) < 0.25 * abs(error_before)
# without the polarizable surroundings the same mixing is too small
gap_unscreened = chain_gap(chain_root, screening=0.0)
assert gap_unscreened > 0.0

# ---------- the exercise
gap_0, gap_1, mix_1 = 1.2, 0.2, 0.25
slope_mix = (gap_1 - gap_0) / mix_1
mix_K = koopmans_mixing(gap_0, gap_1, mix_1)
assert abs(np.polyval(np.polyfit([0.0, mix_1], [gap_0, gap_1], 1), mix_K)) < 1e-12
assert abs(mix_K - 0.30) < 1e-12
sens_0 = -mix_1 * gap_1 / (gap_0 - gap_1)**2
sens_1 = mix_1 * gap_0 / (gap_0 - gap_1)**2
h = 1e-5
num_0 = (koopmans_mixing(gap_0 + h, gap_1, mix_1)
         - koopmans_mixing(gap_0 - h, gap_1, mix_1)) / (2 * h)
num_1 = (koopmans_mixing(gap_0, gap_1 + h, mix_1)
         - koopmans_mixing(gap_0, gap_1 - h, mix_1)) / (2 * h)
assert abs(num_0 - sens_0) < 1e-7 and abs(num_1 - sens_1) < 1e-7
gap_error = 0.05


def curved_root(curvature):
    # a quadratic through both data; curvature multiplies a*(a-a1)
    return brentq(lambda a: gap_0 + slope_mix * a
                  + curvature * a * (a - mix_1), 0.0, 0.6)


# ---------- periodic images: Madelung constant of a cubic cell with background
grid = np.array(np.meshgrid(*[np.arange(-4, 5)] * 3)).reshape(3, -1).T
norm = np.sqrt(np.sum(grid**2, axis=1))
norm = norm[norm > 0]
eta = 2.0
G2 = (2 * np.pi * norm)**2
madelung = -(np.sum(erfc(eta * norm) / norm)
             + np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * eta**2)))
             - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)
# direct sum over neutral cubes; pi/6 restores zero mean potential
reach = 12
big = np.array(np.meshgrid(*[np.arange(-reach, reach + 1)] * 3)).reshape(3, -1)
radius = np.sqrt(np.sum(big**2, axis=0))
face = dblquad(lambda y, x: 1 / np.sqrt(x * x + y * y + 0.25),
               -0.5, 0.5, -0.5, 0.5)[0]
cube_integral = 1.5 * face
direct = -(np.sum(1 / radius[radius > 0])
           - (2 * reach + 1)**2 * cube_integral - np.pi / 6)
assert abs(direct - madelung) < 1e-3

lattice_nm, eps_inf = 0.42, 5.7       # NiO, rough typical values
cell_nm = 2 * lattice_nm
coulomb_eV_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def image_energy(charge):
    return -madelung * coulomb_eV_nm * charge**2 / (2 * eps_inf * cell_nm)


def image_level(charge):
    # adding electrons lowers the charge
    return -(image_energy(charge + h) - image_energy(charge - h)) / (2 * h)


image_shift = madelung * coulomb_eV_nm / (eps_inf * cell_nm)
for q in (-1, 0, 1):                  # filled charge q, emptied charge q+1
    assert abs(image_level(q) - image_level(q + 1) + image_shift) < 1e-6
mix_image = koopmans_mixing(gap_0 + image_shift, gap_1 + image_shift, mix_1)

# ---------- separate relaxation of the two charge states
relax = 0.3                           # assumed relaxation energy, eV


def energy_filled(x):
    return relax * x**2


def energy_emptied(x):
    return relax * (x - 1)**2


x_filled = minimize_scalar(energy_filled).x
x_emptied = minimize_scalar(energy_emptied).x
level_rise = ((energy_filled(x_emptied) - energy_emptied(x_emptied))
              - (energy_filled(x_filled) - energy_emptied(x_filled)))
assert abs(level_rise - 2 * relax) < 1e-6
mix_relax = koopmans_mixing(gap_0 + level_rise, gap_1 + level_rise, mix_1)

# ---------- emission time of one trap: half the remaining gap is the offset of
# the filled level from the addition energy at the same mixing, if the level is
# linear in the occupation f
temperature = 358.0
thermal = const.k * temperature / const.e
half_gap = gap_1 / 2
time_factor = np.exp(half_gap / thermal)

print("EXERCISE")
print(f"gap without exact exchange: {gap_0:.2f} eV")
print(f"gap at mixing {mix_1:.2f}: {gap_1:.2f} eV")
print(f"slope of gap per unit mixing: {slope_mix:.2f} eV")
print(f"Koopmans mixing: {mix_K:.4f} = {100 * mix_K:.1f} percent")
print(f"sensitivity to first gap: {sens_0:.3f} per eV")
print(f"sensitivity to second gap: {sens_1:.3f} per eV")
print(f"gap error tried: {gap_error:.2f} eV")
print(f"mixing, first gap raised by it: "
      f"{koopmans_mixing(gap_0 + gap_error, gap_1, mix_1):.4f}")
print(f"mixing, second gap raised by it: "
      f"{koopmans_mixing(gap_0, gap_1 + gap_error, mix_1):.4f}")
print(f"mixing, curvature coefficient +1 eV: {curved_root(1.0):.4f}")
print(f"mixing, curvature coefficient -1 eV: {curved_root(-1.0):.4f}")
print("NEGLECTED EFFECTS, ROUGH NiO VALUES")
print(f"lattice constant: {lattice_nm:.2f} nm; cell side: {cell_nm:.2f} nm")
print(f"electronic dielectric constant, assumed equal at both mixings: {eps_inf:.1f}")
print(f"Madelung constant, Ewald: {madelung:.5f}; direct: {direct:.5f}")
print(f"image energy of unit charge: {image_energy(1):.3f} eV")
print(f"raw gap too small by images: {image_shift:.3f} eV")
print(f"mixing if data lacked image correction: {mix_image:.3f}")
print(f"assumed relaxation energy: {relax:.2f} eV")
print(f"raw gap too small by relaxation: {level_rise:.3f} eV")
print(f"mixing if data were separately relaxed: {mix_relax:.3f}")
print(f"temperature: {temperature:.0f} K; kT: {thermal:.5f} eV")
print(f"half gap at mixing {mix_1:.2f}: {half_gap:.2f} eV")
print(f"emission-time factor from half gap: {time_factor:.1f}")
print("SELF-CONSISTENT MODEL CHAIN")
print(f"largest Janak error: {max(janak_errors):.1e} eV")
print(f"gap at mixing 0: {chain_gap_0:.4f} eV")
print(f"gap at mixing 0.25: {chain_gap_25:.4f} eV")
print(f"mixing from two-point formula: {chain_linear:.4f}")
print(f"mixing from self-consistent root: {chain_root:.4f}")
print(f"mixing 0, total-energy difference: {total_0:.4f} eV")
print(f"mixing 0, filled level: {filled_0:.4f} eV")
print(f"mixing 0, emptied level: {emptied_0:.4f} eV")
print(f"mixing 0, midpoint minus total: {midpoint_error:.4f} eV")
print(f"mixing 0, filled minus total: {error_before:.4f} eV")
print(f"at root, total-energy difference: {total_K:.4f} eV")
print(f"at root, common level: {filled_K:.4f} eV")
print(f"at root, level minus total: {error_after:.4f} eV")
print(f"gap at root mixing, no screening: {gap_unscreened:.4f} eV")
print("every check passed")
```

It prints:

```
EXERCISE
gap without exact exchange: 1.20 eV
gap at mixing 0.25: 0.20 eV
slope of gap per unit mixing: -4.00 eV
Koopmans mixing: 0.3000 = 30.0 percent
sensitivity to first gap: -0.050 per eV
sensitivity to second gap: 0.300 per eV
gap error tried: 0.05 eV
mixing, first gap raised by it: 0.2976
mixing, second gap raised by it: 0.3158
mixing, curvature coefficient +1 eV: 0.3041
mixing, curvature coefficient -1 eV: 0.2965
NEGLECTED EFFECTS, ROUGH NiO VALUES
lattice constant: 0.42 nm; cell side: 0.84 nm
electronic dielectric constant, assumed equal at both mixings: 5.7
Madelung constant, Ewald: 2.83730; direct: 2.83734
image energy of unit charge: -0.427 eV
raw gap too small by images: 0.853 eV
mixing if data lacked image correction: 0.513
assumed relaxation energy: 0.30 eV
raw gap too small by relaxation: 0.600 eV
mixing if data were separately relaxed: 0.450
temperature: 358 K; kT: 0.03085 eV
half gap at mixing 0.25: 0.10 eV
emission-time factor from half gap: 25.6
SELF-CONSISTENT MODEL CHAIN
largest Janak error: 2.2e-08 eV
gap at mixing 0: 0.8263 eV
gap at mixing 0.25: 0.3189 eV
mixing from two-point formula: 0.4071
mixing from self-consistent root: 0.4070
mixing 0, total-energy difference: -2.4986 eV
mixing 0, filled level: -2.0972 eV
mixing 0, emptied level: -2.9235 eV
mixing 0, midpoint minus total: -0.0118 eV
mixing 0, filled minus total: 0.4014 eV
at root, total-energy difference: -2.9134 eV
at root, common level: -2.9226 eV
at root, level minus total: -0.0092 eV
gap at root mixing, no screening: 1.2093 eV
every check passed
```
